\section*{Miller--Abrahams resistance of an acceptor pair in compensated Ge:Ga}

\subsection*{Problem}

Electrons hop between Ga acceptors in Ge at $T=$ 4 K. The compensation, the ratio of donor to acceptor concentration, is $K=N_D/N_A=$ 0.4. An acceptor that holds the electron is ionised; one without it is neutral and carries a hole. All donors are ionised, and the bands contain no free carriers.

The model gives each acceptor one nondegenerate electron state with a fixed energy. These energies are distributed uniformly between $E_b$ and $E_b+W$. The following parameters are assumed:

\begin{itemize}
\item width of the distribution: $W=$ 5 meV;
\item energies of the pair: $E_i-E_b=$ 0.8 meV and $E_j-E_b=$ 3.8 meV;
\item separation of the pair: $r_{ij}=$ 60 nm;
\item localisation radius: $a=$ 9 nm, for wave functions that decay as $e^{-r/a}$;
\item phonon rate prefactor: $\gamma_0=$ 1 ps$^{-1}$, the same for both directions.
\end{itemize}

Find the chemical potential $\mu$, the resistance $R_{ij}$ that represents the pair in linear response, and the net electron rate from $i$ to $j$ when the node voltages differ by $V_j-V_i=$ 0.02 mV.

\subsection*{Answer}

Let $e>0$ be the elementary charge, so that an electron carries $-e$, and let $k$ be Boltzmann's constant. With $x_i=(E_i-\mu)/kT$, the pair has the resistance
\begin{equation}
R_{ij}=\frac{kT}{e^2\Gamma_{ij}}
=8R_0\,e^{2r_{ij}/a}\cosh\frac{x_i}{2}\cosh\frac{x_j}{2}\sinh\frac{|x_i-x_j|}{2},
\qquad R_0=\frac{kT}{e^2\gamma_0},
\label{eq:full}
\end{equation}
where $\Gamma_{ij}=\Gamma_{ji}$ is the equilibrium transition rate in either direction. If $|E_i-\mu|$, $|E_j-\mu|$ and $|E_i-E_j|$ are all much larger than $kT$, this becomes
\begin{equation}
R_{ij}\simeq R_0\exp\left(\frac{2r_{ij}}{a}+\frac{\varepsilon_{ij}}{kT}\right),
\qquad
\varepsilon_{ij}=\frac{|E_i-\mu|+|E_j-\mu|+|E_i-E_j|}{2}.
\label{eq:ma}
\end{equation}

For the given pair, $\mu-E_b=$ 2.00 meV, $R_{ij}=$ 8.29 T$\Omega$, and the net electron rate is 15.1 s$^{-1}$.

\subsection*{Solution}

\paragraph{Rate equations.}
Let $n_i$ be 0 or 1, and let $w_{ij}$ be the rate at which an electron on $i$ jumps to an empty site $j$. Then
\begin{equation}
\frac{d\langle n_i\rangle}{dt}=\sum_j\left[w_{ji}\langle n_j(1-n_i)\rangle-w_{ij}\langle n_i(1-n_j)\rangle\right].
\end{equation}
The decoupling replaces $\langle n_i(1-n_j)\rangle$ by $f_i(1-f_j)$, with $f_i=\langle n_i\rangle$. The flow from $i$ to $j$ is then $\Gamma_{ij}=w_{ij}f_i(1-f_j)$.

The phonons stay in equilibrium at $T$. With $N(\Delta)=1/(e^{\Delta/kT}-1)$, the jump rates are
\begin{equation}
w_{ij}=\gamma_0e^{-2r_{ij}/a}
\begin{cases}
N(E_j-E_i), & E_j>E_i,\\
N(E_i-E_j)+1, & E_j<E_i.
\end{cases}
\label{eq:w}
\end{equation}
Since $N/(N+1)=e^{-\Delta/kT}$, they satisfy $w_{ij}/w_{ji}=e^{-(E_j-E_i)/kT}$.

\paragraph{Linearisation.}
An applied field changes the site energies to $E_i'$. The rates keep the form of Eq.~(\ref{eq:w}), with $E_i'$ in place of $E_i$. Define a local electrochemical potential $\mu_i$ by
\begin{equation}
f_i=\frac{1}{1+e^{(E_i'-\mu_i)/kT}} .
\end{equation}
This gives $f_i/(1-f_i)=e^{-(E_i'-\mu_i)/kT}$. In the ratio of the two flows the site energies cancel:
\begin{equation}
\frac{\Gamma_{ij}}{\Gamma_{ji}}
=\frac{f_i(1-f_j)}{f_j(1-f_i)}\,\frac{w_{ij}}{w_{ji}}
=e^{(\mu_i-\mu_j)/kT}.
\label{eq:ratio}
\end{equation}
In equilibrium all $\mu_i$ equal $\mu$, so $\Gamma_{ij}=\Gamma_{ji}$, which is detailed balance. Near equilibrium, the net electron flow is
\begin{equation}
\Gamma_{ij}-\Gamma_{ji}=\Gamma_{ji}\left[e^{(\mu_i-\mu_j)/kT}-1\right]
\simeq\Gamma_{ij}^{\rm eq}\,\frac{\mu_i-\mu_j}{kT}.
\end{equation}
The bracket is already of first order, so its prefactor takes the equilibrium value.

Define the node voltage by $V_i=-(\mu_i-\mu)/e$. The electric current from $i$ to $j$ is $-e$ times the net electron flow:
\begin{equation}
I_{ij}=\frac{e^2\Gamma_{ij}^{\rm eq}}{kT}(V_i-V_j).
\end{equation}
This is Ohm's law with $R_{ij}=kT/(e^2\Gamma_{ij}^{\rm eq})$. In the steady state $df_i/dt=0$ gives $\sum_jI_{ij}=0$, Kirchhoff's current law. The voltage differences around a closed loop sum to zero because each node has one $V_i$, which is Kirchhoff's voltage law.

\paragraph{Equilibrium rate.}
Take $E_j>E_i$. The three thermal factors can be written as
\begin{equation}
f_i=\frac{e^{-x_i/2}}{2\cosh(x_i/2)},\quad
1-f_j=\frac{e^{x_j/2}}{2\cosh(x_j/2)},\quad
N=\frac{e^{-(x_j-x_i)/2}}{2\sinh[(x_j-x_i)/2]} .
\end{equation}
The exponentials cancel in the product, which proves Eq.~(\ref{eq:full}). Exchanging $i$ and $j$ covers the other order of the energies. Taking the growing exponential out of each hyperbolic function gives
\begin{equation}
R_{ij}=R_0e^{2r_{ij}/a+\varepsilon_{ij}/kT}
(1+e^{-|x_i|})(1+e^{-|x_j|})(1-e^{-|x_i-x_j|}).
\label{eq:corr}
\end{equation}
The three brackets tend to 1 under the conditions of Eq.~(\ref{eq:ma}), which proves that equation.

\paragraph{Chemical potential.}
Neutrality requires as many ionised acceptors as donors, so the mean occupation of the acceptors is $K$. With $m=\mu-E_b$,
\begin{equation}
K=\frac1W\int_0^W\frac{du}{1+e^{(u-m)/kT}}
=\frac{kT}{W}\ln\frac{1+e^{m/kT}}{1+e^{(m-W)/kT}} .
\end{equation}
Solving for $m$ gives
\begin{equation}
m=kT\ln\frac{e^{KW/kT}-1}{1-e^{-(1-K)W/kT}} .
\end{equation}
Here $kT=$ 0.345 meV, and therefore $m=$ 2.00 meV. It follows that $E_i-\mu=$ −1.20 meV and $E_j-\mu=$ 1.80 meV: the pair straddles $\mu$.

\paragraph{Resistance.}
For a straddling pair $|E_i-\mu|+|E_j-\mu|=|E_i-E_j|$, so $\varepsilon_{ij}=|E_i-E_j|=$ 3.00 meV. The terms of the exponent are $2r_{ij}/a=$ 13.3 and $\varepsilon_{ij}/kT=$ 8.70. The prefactor is $R_0=$ 2.15 k$\Omega$.

Equation~(\ref{eq:ma}) then yields 8.00 T$\Omega$. The three brackets of Eq.~(\ref{eq:corr}) multiply this by 1.036, so that $R_{ij}=$ 8.29 T$\Omega$. The corresponding equilibrium rate in each direction is $\Gamma_{ij}=$ 259 s$^{-1}$.

\paragraph{Net electron rate.}
The ratio $e(V_j-V_i)/kT$ is 0.0580, less than a tenth, and the linear law gives
\begin{equation}
\Gamma_{ij}-\Gamma_{ji}=\frac{V_j-V_i}{eR_{ij}} .
\end{equation}
This equals 15.1 s$^{-1}$. It is positive, so the electrons move on balance from $i$ to $j$, towards the higher voltage.

\paragraph{Premise of fixed energies.}
The model omits the Coulomb interaction between the occupations of the two sites. Take the static dielectric constant of Ge, $\kappa=$ 16.2 (compiled value, Ioffe Institute, 300 K), as unchanged at the temperature of the problem. Two unscreened elementary charges at the distance $r_{ij}$ then have the interaction energy
\begin{equation}
U_{ij}=\frac{e^2}{4\pi\epsilon_0\kappa r_{ij}} ,
\end{equation}
which is 1.48 meV, or 0.494 of $\varepsilon_{ij}$. The resistance found here is therefore that of the model with fixed site energies, not a prediction for the crystal.